# The field that balances wall tension in a circular bubble domain

**The question**

A thin magnetic film has its easy axis along the film normal $z$. The film is magnetized along $-z$, except inside a circular bubble of radius $R$, where the magnetization points along $+z$. The magnetization has magnitude $M=1.0\times10^{6}$ A/m, the domain wall costs an energy $\sigma=5.0$ mJ/m² per unit area of wall, and $R=1.00$ µm. The film thickness is $t$, and the wall runs straight through it.

A uniform field $H$ is applied along $z$. Its strength is expressed as $B=\mu_0H$, positive along $+z$. In parts (a) to (d), neglect the dipolar fields that the domains exert on each other, and in parts (a) to (c) treat the wall as a thin surface with constant $\sigma$. Pinning is absent until part (f).

**(a) Write the energy of the bubble as a function of its radius, measured from the film without a bubble.**

*Answer.* The wall is the side of a cylinder with circumference $2\pi R$ and height $t$. Its energy is

$$E_{\rm wall}=2\pi Rt\,\sigma .$$

The energy density of a magnetization in an applied field is $-M_zB$. Where the film points along $-z$ this is $+MB$, and inside the bubble it is $-MB$. Creating the bubble therefore changes the density by

$$(-MB)-(+MB)=-2MB$$

throughout the volume $\pi R^2t$. The factor 2 appears because the magnetization is reversed, not created from zero. The total is

$$E(R)=2\pi Rt\,\sigma-2\pi R^2t\,MB. \tag{1}$$

The first term grows with the perimeter and the second with the area, so tension dominates for small bubbles and the field for large ones, if $B>0$.

**(b) Find the field that balances the wall tension, and evaluate it. Confirm the result by balancing forces.**

*Answer.* At balance a small change of radius costs no energy to first order. Differentiating (1) at fixed $B$,

$$\frac{dE}{dR}=2\pi t\sigma-4\pi RtMB=2\pi t\,(\sigma-2MBR). \tag{2}$$

Setting this to zero gives

$$B=\frac{\sigma}{2MR}. \tag{3}$$

The thickness has cancelled, because both the wall area and the reversed volume are proportional to it.

For the force argument, cut the bubble along a diameter and consider one half of the wall. The wall pulls with a force $\sigma t$ at each of the two cut ends, $2\sigma t$ in all. An outward pressure $p$ on the half circle gives a resultant equal to $p$ times the projected area $2Rt$. Equilibrium requires

$$2\sigma t=p\,(2Rt)\quad\Longrightarrow\quad p=\frac{\sigma}{R}.$$

The field supplies this pressure: when a unit area of wall advances by a distance $\delta$, the energy falls by $2MB\delta$, so $p=2MB$. Equating the two pressures gives (3) again.

With the given values,

$$B=\frac{5.0\times10^{-3}\ \text{J/m}^2}{2\,(1.0\times10^{6}\ \text{A/m})(1.0\times10^{-6}\ \text{m})}
=2.5\times10^{-3}\ \text{T}=2.5\ \text{mT}.$$

The unit is right because $1\ \text{T}=1\ \text{J}/(\text{A m}^2)$. The corresponding $H=B/\mu_0$ is 1.99 kA/m. Each of the two opposing pressures is 5000 Pa.

The field is inversely proportional to radius. As $R\to\infty$ the wall becomes straight and the balancing field vanishes. The same holds for a straight wall across a racetrack of constant width: its length does not change as it moves, so in this model tension neither drives nor opposes its motion.

**(c) Is the balance stable? What happens if the field is reversed? Find the energy of the balanced bubble for $t=1.0$ nm and compare it with the thermal energy at 300 K.**

*Answer.* Differentiating (2) once more at fixed field,

$$\frac{d^2E}{dR^2}=-4\pi tMB<0\qquad (B>0).$$

The balanced radius is a maximum of the energy, so the balance is unstable. If the radius is doubled while the field stays at 2.5 mT, the inward pressure $\sigma/R$ is halved but the outward pressure $2MB$ is unchanged, and the bubble grows further. A bubble smaller than the balanced one has the larger inward pressure and collapses. The field in (3) is thus the threshold between collapse and growth for a bubble of given radius; it does not hold that radius against disturbances.

If the field points along $-z$, then $B=-|B|$ and (2) becomes

$$\frac{dE}{dR}=2\pi t\,(\sigma+2M|B|R)>0 .$$

The energy rises with radius for every $R$. Field and tension both shrink the bubble, and no balance exists. The balancing field must point along the magnetization inside the bubble.

To find the energy at balance, insert $2MB=\sigma/R$ in (1):

$$E_{\rm b}=2\pi Rt\sigma-\pi R^2t\,\frac{\sigma}{R}=\pi Rt\sigma. \tag{4}$$

Numerically,

$$E_{\rm b}=\pi(10^{-6}\ \text{m})(10^{-9}\ \text{m})(5.0\times10^{-3}\ \text{J/m}^2)=1.57\times10^{-17}\ \text{J}=98\ \text{eV}.$$

This is the barrier to forming a growing bubble from the uniform film at 2.5 mT. It is about 3800 times $k_{\rm B}T$ at 300 K, so thermal creation of such a bubble is negligible in this defect-free model.

**(d) Take an exchange stiffness $A=15$ pJ/m and a wall energy that comes from exchange and an effective uniaxial anisotropy $K$. Find $K$ and the wall width, and show from the wall's internal structure that (3) holds when the wall is thin compared with $R$.**

*Answer.* Let $\theta$ be the angle between the magnetization and $+z$. For a straight wall with coordinate $x$ across it, the energy per area is

$$\sigma=\int_{-\infty}^{\infty}\left[A\theta'^2+K\sin^2\theta\right]dx .$$

The profile of least energy obeys $2A\theta''=2K\sin\theta\cos\theta$. Multiplying by $\theta'$ and integrating gives $A\theta'^2-K\sin^2\theta=\text{constant}$. The constant is zero, because deep in either domain both terms vanish. With $\Delta=\sqrt{A/K}$ and $\theta$ rising from 0 to $\pi$,

$$\theta'=\frac{\sin\theta}{\Delta},\qquad \cos\theta=-\tanh\frac{x}{\Delta}.$$

The two parts of the energy are equal, so

$$\sigma=2A\int\theta'^2dx=\frac{2A}{\Delta}\int_0^\pi\sin\theta\,d\theta=\frac{4A}{\Delta}=4\sqrt{AK}. \tag{5}$$

Hence

$$\Delta=\frac{4A}{\sigma}=\frac{60\times10^{-12}}{5.0\times10^{-3}}\ \text{m}=12\ \text{nm},\qquad
K=\frac{\sigma^2}{16A}=104\ \text{kJ/m}^3 .$$

The ratio $\Delta/R$ is 0.012.

Now bend the wall into a circle. Let the in-plane magnetization in the wall point along the circumference (a Bloch wall). Its direction turns around the circle, which adds an exchange energy density $A\sin^2\theta/r^2$. The energy is

$$E=2\pi t\int_0^\infty r\left[A\theta'^2+\frac{A\sin^2\theta}{r^2}+K\sin^2\theta-MB\cos\theta\right]dr+\text{constant}.$$

Making it stationary gives

$$\frac{d}{dr}(2Ar\theta')=r\left[\frac{2A\sin\theta\cos\theta}{r^2}+2K\sin\theta\cos\theta+MB\sin\theta\right].$$

Divide by $2Ar$:

$$\theta''+\frac{\theta'}{r}=\left(\frac1{\Delta^2}+\frac1{r^2}\right)\sin\theta\cos\theta+\frac{MB}{2A}\sin\theta .$$

Multiply by $\theta'$ and integrate across the wall, from a radius inside the bubble that is many $\Delta$ from both the wall and the centre, to a radius many $\Delta$ outside the wall. At these ends $\theta$ differs from 0 and $\pi$, and $\theta'$ from zero, only by exponentially small amounts, which are neglected. (Starting at $r=0$ instead would make some of the separate integrals below diverge, because of their factors $1/r$ and $1/r^3$.) The terms $\theta''\theta'$ and $\sin\theta\cos\theta\,\theta'/\Delta^2$ are total derivatives and integrate to zero. The field term gives

$$\frac{MB}{2A}\int_0^\pi\sin\theta\,d\theta=\frac{MB}{A}.$$

The remaining term is integrated by parts; its end values are negligible because $\sin\theta$ is exponentially small there:

$$\int\frac{\sin\theta\cos\theta\,\theta'}{r^2}dr=\int\frac{\sin^2\theta}{r^3}dr .$$

Therefore

$$\frac{MB}{A}=\int\frac{\theta'^2}{r}dr-\int\frac{\sin^2\theta}{r^3}dr. \tag{6}$$

For a thin wall, $r$ can be replaced by $R$, and (5) gives $\int\theta'^2dr=2/\Delta$. The first integral is then $2/(\Delta R)$. Since $\sin^2\theta=\Delta^2\theta'^2$ for the straight-wall profile, the second is about $2\Delta/R^3$, smaller by a factor $(\Delta/R)^2$. To leading order,

$$B=\frac{2A}{M\Delta R}=\frac{\sigma}{2MR},$$

which is (3).

Solving the radial equation numerically, with $R$ defined by $\theta(R)=\pi/2$ and the field left as an unknown, gives 2.4998 mT at 1 µm. At 0.25 µm it gives 9.988 mT, against 10.000 mT from (3), a difference of about 0.1% of the formula's value. The finite wall width is unimportant for the requested bubble.

**(e) Now include dipolar fields for $t=1.0$ nm. Assume that $K$ already contains the local demagnetizing energy. Treat the wall as a current loop and find how the balancing field changes. The geometric mean distance between pairs of points in the wall's current distribution is $a=8.01$ nm.**

*Answer.* The magnetostatic energy is $-\frac{\mu_0}{2}\int\mathbf M\cdot\mathbf H_{\rm d}\,dV$, where $\mathbf H_{\rm d}$ is the field made by the magnetization itself. The circumferential magnetization in the wall has no divergence and no component normal to the surfaces, so it produces no $\mathbf H_{\rm d}$. Only $M_z$ matters. Using $\mu_0H_{{\rm d},z}=B_{{\rm d},z}-\mu_0M_z$,

$$-\frac{\mu_0}{2}\int M_zH_{{\rm d},z}dV=\frac{\mu_0}{2}\int M_z^2dV-\frac12\int M_zB_{{\rm d},z}dV .$$

The first term is the local energy already contained in $K$. The second is the neglected part. Writing $\mathbf B_{\rm d}$ as the curl of a vector potential and integrating by parts, with the film edges far away, turns $\frac12\int M_zB_{{\rm d},z}dV$ into the usual energy $\frac12LI^2$ of the equivalent currents. These flow around the wall, where $M_z$ falls from $+M$ to $-M$, and their total is

$$I=t\int\left(-\frac{dM_z}{dr}\right)dr=2Mt .$$

So the neglected energy is $E_{\rm d}=-\frac12LI^2$. The minus sign belongs to a fixed magnetization. The film edge, left out here, carries a current $Mt$ in the opposite sense. For a bubble at the centre of a disc of radius $R_{\rm e}\gg R$ it adds a field of about $-\mu_0Mt/(2R_{\rm e})$, which opposes the bubble and falls only as $1/R_{\rm e}$: about 0.13 mT for $R_{\rm e}=5$ µm and 0.03 mT for 20 µm. The results below therefore hold for an extended film, and a patterned dot or track needs this edge field added.

For the inductance $L$, start with two circular filaments of radius close to $R$, a small distance $d$ apart. Neumann's formula, with the angle between two current elements written as $2\psi$, gives

$$L_{12}=2\mu_0R\int_0^{\pi/2}\frac{1-2\sin^2\psi}{\sqrt{4\sin^2\psi+\delta^2}}\,d\psi,\qquad \delta=\frac dR\ll1 .$$

The part with $2\sin^2\psi$ tends to $\int_0^{\pi/2}\sin\psi\,d\psi=1$. In the other part, write $1=\cos\psi+(1-\cos\psi)$. The two pieces are

$$\int_0^{\pi/2}\frac{\cos\psi\,d\psi}{\sqrt{4\sin^2\psi+\delta^2}}=\frac12\operatorname{arsinh}\frac2\delta\simeq\frac12\ln\frac4\delta,$$

$$\int_0^{\pi/2}\frac{1-\cos\psi}{2\sin\psi}\,d\psi=\frac12\int_0^{\pi/2}\tan\frac\psi2\,d\psi=\frac12\ln2 .$$

They add to $\frac12\ln(8/\delta)$, so $L_{12}=\mu_0R[\ln(8R/d)-2]$. Averaging over all pairs of filaments in the wall replaces $\ln d$ by its mean, which is $\ln a$ by the definition of $a$:

$$L=\mu_0R\left[\ln\frac{8R}{a}-2\right].$$

The given $a$ follows from averaging numerically over a current spread uniformly through the thickness and as $\operatorname{sech}^2(x/\Delta)$ across the wall, the derivative of the profile in (d). With $I=2Mt$,

$$E_{\rm d}=-2\mu_0M^2t^2R\left[\ln\frac{8R}{a}-2\right],\qquad
\frac{dE_{\rm d}}{dR}=-2\mu_0M^2t^2\left[\ln\frac{8R}{a}-1\right].$$

The wall width, and hence $a$, is held fixed in the derivative; differentiating the logarithm supplies the extra $+1$. An applied field contributes $-4\pi RtMB$ to $dE/dR$, by (2). The dipolar effect therefore acts like an additional outward field

$$B_{\rm d}=\frac{\mu_0Mt}{2\pi R}\left[\ln\frac{8R}{a}-1\right]. \tag{7}$$

The prefactor is 0.20 mT and the bracket is $\ln(8000/8.01)-1=5.91$, so $B_{\rm d}=1.18$ mT. A separate numerical calculation sums the non-local magnetostatic energy over the Fourier components of the same bubble and differentiates it with respect to $R$; it also gives 1.18 mT.

The applied field needed for balance becomes

$$B=\frac{\sigma}{2MR}-B_{\rm d}=2.50-1.18=1.32\ \text{mT}.$$

This keeps the wall width fixed; letting the width adjust to the dipolar energy lowers the result by about 0.01 mT. The neglected effect is 47% of the tension field, so 2.5 mT answers the question as posed but is not a good estimate for this film. Dividing (7) by (3) shows why a smaller bubble brings little relief:

$$\frac{B_{\rm d}}{\sigma/(2MR)}=\frac{\mu_0M^2t}{\pi\sigma}\left[\ln\frac{8R}{a}-1\right].$$

At fixed material parameters and thickness, the radius enters through a logarithm alone. At 0.25 µm the ratio is still 36%.

The balance remains unstable. With the dipolar term, (2) becomes $2\pi t$ times $\sigma-2MBR-(\mu_0M^2t/\pi)[\ln(8R/a)-1]$, which decreases as $R$ grows when $B>0$.

**(f) Suppose that defects stop a wall from moving unless the net driving field exceeds $B_{\rm p}=1.0$ mT. Which bubbles stay at rest in a field of 2.5 mT? Comment on the use of the result for a real film.**

*Answer.* Without dipolar fields, the net outward pressure is $2MB-\sigma/R$. The wall stays at rest while the magnitude of this pressure is below $2MB_{\rm p}$:

$$\left|B-\frac{\sigma}{2MR}\right|<B_{\rm p}
\quad\Longrightarrow\quad
\frac{\sigma}{2M(B+B_{\rm p})}<R<\frac{\sigma}{2M(B-B_{\rm p})},$$

where the upper limit requires $B>B_{\rm p}$. The denominators contain 3.5 mT and 1.5 mT, and the range is 0.71 µm to 1.67 µm. Pinning turns the single unstable radius into a band of resting radii. Dipolar fields shift that band to smaller radii, about 0.43 µm to 0.89 µm when (7) is included: for the 1 µm bubble in 2.5 mT they leave a net outward drive of 1.18 mT, which exceeds $B_{\rm p}$, so this bubble would expand.

The parameters are of the rough size found in CoFeB/MgO films about 1 nm thick with perpendicular anisotropy; they do not describe a particular sample. Wall energy and pinning vary considerably with composition, annealing and interfaces. Such a film breaks two assumptions behind (3). Dipolar fields move the calculated balance from 2.5 to 1.3 mT, and pinning of the strength chosen here blurs either value by 1 mT each way. Thermal activation also lets walls creep slowly below the pinning field, so in a real film even a bubble held by pinning stays at rest only for a limited time. An interfacial chiral interaction can also change $\sigma$ and turn the wall magnetization away from the circumference. Equation (3) then needs the actual wall energy, while the values of $K$ and $\Delta$ in (d) and the dipolar estimate in (e) must be recalculated. Inferring $\sigma$ from a measured threshold field through (3) therefore requires that the dipolar contribution and the pinning field are each either small compared with $\sigma/(2MR)$ or corrected for. If pinning opposes growth and collapse equally, taking the mean of the two threshold fields at the same radius removes it.

The numerical output below lists the main values used in these answers.

## Computed values

```
INPUTS
wall energy = 5.0 mJ/m2
magnetization = 1.0e+06 A/m
bubble radius = 1.00 um
film thickness = 1.0 nm
exchange stiffness = 15.0 pJ/m
wall propagation field = 1.0 mT
temperature = 300 K
BALANCE WITHOUT DIPOLAR FIELDS
inward wall pressure sigma/R = 5000.0 Pa
outward field pressure 2MB = 5000.0 Pa
balance field B = 2.500 mT
same field as H = 1.989 kA/m
energy barrier = 98.0 eV
barrier / thermal energy = 3792
radius of maximum of integrated energy = 1.000 um
integrated energy at maximum = 98.0 eV
THIN-WALL CHECK
effective anisotropy K = 104.2 kJ/m3
wall width parameter Delta = 12.0 nm
Delta/R = 0.0120
R = 0.25 um: micromagnetic B = 9.9884 mT, formula B = 10.0000 mT
R = 0.50 um: micromagnetic B = 4.9986 mT, formula B = 5.0000 mT
R = 1.00 um: micromagnetic B = 2.4998 mT, formula B = 2.5000 mT
NEGLECTED EFFECTS
mean distance a in wall = 8.01 nm
dipolar equivalent field, loop = 1.181 mT
dipolar equivalent field, spectral = 1.181 mT
dipolar / tension field at 1 um = 0.473
dipolar / tension field at 0.25 um = 0.362
balance field with dipolar part = 1.319 mT
smallest radius pinned at B = 0.714 um
largest radius pinned at B = 1.667 um
```
